# Flatband shift from positive charge at an oxide–semiconductor interface: test program

```python
# Result under test: a fixed positive sheet of N charges per area at the
# oxide/semiconductor interface shifts the flatband voltage of a MOS stack by
#     shift = -q N t / (eps_r eps_0) = -q N / C_ox.
# q: elementary charge, t: oxide thickness, eps_r: relative oxide permittivity,
# C_ox: oxide capacitance per area. Gate voltage is counted from the flatband
# voltage of the charge-free stack; psi is potential relative to neutral bulk.
# The independent road is a nonlinear Poisson solution of the whole stack
# (n-type, Boltzmann electrons, ionized donors, no holes). SI units inside.
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0, m_e, hbar, h
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs; semiconductor values are rough ones in the regime of 4H-SiC
sheet_density = 1e16          # m^-2
thickness = 50e-9             # m
eps_r_oxide = 3.9
eps_r_semi = 9.7
donors = 1e22                 # m^-3
temperature = 300.0           # K
eps_ox = eps_r_oxide * epsilon_0
eps_semi = eps_r_semi * epsilon_0

# Derived formulas
charge = q * sheet_density
c_ox = eps_ox / thickness
shift = -charge / c_ox
field_ox = charge / eps_ox

# Grid: uniform in the oxide, growing cells in the semiconductor
n_ox = 50
cells_semi = 0.1e-9 * 1.03 ** np.arange(232)
cells = np.concatenate([np.full(n_ox, thickness / n_ox), cells_semi])
n_nodes = len(cells) + 1
link = np.where(np.arange(len(cells)) < n_ox, eps_ox, eps_semi) / cells
semi_width = np.zeros(n_nodes)     # semiconductor part of each node's volume
semi_width[n_ox:-1] += cells_semi / 2
semi_width[n_ox + 1:] += cells_semi / 2


def solve_stack(gate_v, sheets, doping=donors, temp=temperature, traps=0.0):
    """Newton solution for psi; sheets: fixed charge per area at each node;
    traps: bias-following interface states per area and eV."""
    vt = kB * temp / q
    psi = np.zeros(n_nodes)
    psi[0] = gate_v
    for _ in range(600):
        electrons = doping * np.exp(psi / vt)
        flux = link * np.diff(psi)
        node_charge = q * (doping - electrons) * semi_width + sheets
        node_charge[n_ox] -= q * traps * psi[n_ox]
        residual = np.diff(flux) + node_charge[1:-1]
        slope = q * electrons * semi_width / vt
        slope[n_ox] += q * traps
        bands = np.zeros((3, n_nodes - 2))
        bands[0, 1:] = link[1:-1]
        bands[1] = -(link[1:] + link[:-1]) - slope[1:-1]
        bands[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            return psi
    raise RuntimeError("Poisson solver did not converge")


def gate_voltage_for(surface_psi, sheets, **options):
    def miss(gate_v):
        return solve_stack(gate_v, sheets, **options)[n_ox] - surface_psi
    return brentq(miss, -8.0, 4.0, xtol=1e-10)


def capacitance(gate_v, sheets):
    dv = 0.005
    gate_charge = []
    for v in (gate_v - dv, gate_v + dv):
        psi = solve_stack(v, sheets)
        gate_charge.append(link[0] * (psi[0] - psi[1]))
    return (gate_charge[1] - gate_charge[0]) / (2 * dv)


no_charge = np.zeros(n_nodes)
interface_sheet = no_charge.copy()
interface_sheet[n_ox] = charge

# Flatband shift from the Poisson solution, for several dopings/temperatures
numeric_shifts = []
for doping, temp in ((1e22, 300.0), (1e23, 300.0), (1e22, 500.0)):
    with_q = gate_voltage_for(0.0, interface_sheet, doping=doping, temp=temp)
    without_q = gate_voltage_for(0.0, no_charge, doping=doping, temp=temp)
    numeric_shifts.append(with_q - without_q)
    assert abs(numeric_shifts[-1] - shift) < 1e-6
assert abs(shift + 2.3) < 0.05

# At flatband the gate holds all image charge and the semiconductor none
psi_fb = solve_stack(numeric_shifts[0], interface_sheet)
gate_charge_fb = link[0] * (psi_fb[0] - psi_fb[1])
assert abs(gate_charge_fb + charge) < 1e-6 * charge
assert np.max(np.abs(psi_fb[n_ox:])) < 1e-6
assert abs((psi_fb[1] - psi_fb[0]) / cells[0] - field_ox) < 1e-6 * field_ox

# At zero gate bias the image charge is shared
psi_zero = solve_stack(0.0, interface_sheet)
gate_share = -link[0] * (psi_zero[0] - psi_zero[1]) / charge
vt = kB * temperature / q
semi_charge = np.sum(q * donors * (1 - np.exp(psi_zero / vt)) * semi_width)
semi_share = -semi_charge / charge
assert abs(gate_share + semi_share - 1) < 1e-5
assert semi_share > 0.5
surface_electrons = donors * np.exp(psi_zero[n_ox] / vt)

# Rigid movement of the C-V curve, and the flatband capacitance
for v in (-2.0, -0.5, 0.0, 1.0):
    c_ideal = capacitance(v, no_charge)
    c_moved = capacitance(v + shift, interface_sheet)
    assert abs(c_moved / c_ideal - 1) < 1e-4
debye = np.sqrt(eps_semi * kB * temperature / (q**2 * donors))
c_fb = 1 / (1 / c_ox + debye / eps_semi)
c_fb_numeric = capacitance(0.0, no_charge)
assert abs(c_fb_numeric / c_fb - 1) < 3e-3

# Charge away from the interface: weight = distance from gate / thickness
middle_sheet = no_charge.copy()
middle_sheet[n_ox // 2] = charge
shift_middle = gate_voltage_for(0.0, middle_sheet)
assert abs(shift_middle - shift / 2) < 1e-6
layer = 5e-9
spread = no_charge.copy()
spread[n_ox - 5:n_ox + 1] = charge / 5
spread[[n_ox - 5, n_ox]] /= 2
shift_spread = shift * (thickness - layer / 2) / thickness
assert abs(gate_voltage_for(0.0, spread) - shift_spread) < 1e-6

# Traps that follow the bias stretch the curve
trap_density = 5e15           # m^-2 eV^-1
bend = -0.5                   # V
shift_bend = -q * (sheet_density - trap_density * bend) / c_ox
numeric_bend = (gate_voltage_for(bend, interface_sheet, traps=trap_density)
                - gate_voltage_for(bend, no_charge))
assert abs(numeric_bend - shift_bend) < 1e-6
numeric_flat = gate_voltage_for(0.0, interface_sheet, traps=trap_density)
assert abs(numeric_flat - shift) < 1e-6

# WKB tunnelling from gate through the tilted barrier at flatband
barrier = 3.2 * q             # rough metal/SiO2 barrier
mass_ox = 0.42 * m_e          # rough tunnelling mass
drop = q * abs(shift)
assert drop < barrier         # barrier is a trapezoid, not a triangle
wkb = (4 * np.sqrt(2 * mass_ox) / (3 * hbar * q * field_ox)
       * (barrier**1.5 - (barrier - drop)**1.5))
wkb_direct = 2 * thickness * quad(
    lambda s: np.sqrt(2 * mass_ox * (barrier - drop * s)) / hbar, 0, 1)[0]
assert abs(wkb / wkb_direct - 1) < 1e-8
log_transmission = -wkb / np.log(10)

# Random count of charges in a square patch as wide as the oxide is thick
patch_count = sheet_density * thickness**2
count_spread = 1 / np.sqrt(patch_count)
rng = np.random.default_rng(1)
sites = rng.random((2, int(round(patch_count * 10000)))) * 100
counts = np.histogram2d(sites[0], sites[1], bins=100,
                        range=[[0, 100], [0, 100]])[0]
assert abs(counts.std() / counts.mean() / count_spread - 1) < 0.04

# Emission time of a deep trap (rough capture area, mass and valley number)
capture_area = 1e-19          # m^2
mass_semi = 0.4 * m_e
valleys = 3
trap_depth = 1.0 * q


def band_density(temp):
    return 2 * valleys * (2 * np.pi * mass_semi * kB * temp / h**2)**1.5


def emission_time(temp):
    speed = np.sqrt(3 * kB * temp / mass_semi)
    return (np.exp(trap_depth / (kB * temp))
            / (capture_area * speed * band_density(temp)))


for temp in (300.0, 500.0):   # detailed balance, Fermi level 0.5 eV below band
    fermi = 0.5 * q / (kB * temp)
    integral = quad(lambda u: np.sqrt(u) / (1 + np.exp(u + fermi)), 0, 50,
                    epsabs=0, epsrel=1e-9, limit=200)[0]
    density = (valleys / (2 * np.pi**2)
               * (2 * mass_semi * kB * temp / hbar**2)**1.5 * integral)
    filled = 1 / (1 + np.exp(fermi - trap_depth / (kB * temp)))
    speed = np.sqrt(3 * kB * temp / mass_semi)
    rate = capture_area * speed * density * (1 - filled) / filled
    assert abs(rate * emission_time(temp) - 1) < 1e-4

print(f"interface charge density: {sheet_density*1e-4:.1e} cm^-2")
print(f"oxide thickness: {thickness*1e9:.0f} nm")
print(f"relative permittivity of oxide: {eps_r_oxide:.1f}")
print(f"relative permittivity of semiconductor (rough): {eps_r_semi:.1f}")
print(f"donor density: {donors*1e-6:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K")
print(f"elementary charge: {q:.4e} C")
print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"charge per area: {charge:.4e} C/m^2")
print(f"oxide permittivity: {eps_ox:.4e} F/m")
print(f"oxide capacitance: {c_ox:.4e} F/m^2")
print(f"oxide capacitance, converted: {c_ox*1e5:.2f} nF/cm^2")
print(f"oxide field at flatband: {field_ox*1e-8:.3f} MV/cm")
print(f"flatband shift, formula: {shift:.4f} V")
print(f"flatband shift, Poisson: {numeric_shifts[0]:.4f} V")
print(f"same, doping 1e17 cm^-3: {numeric_shifts[1]:.4f} V")
print(f"same, doping 1e16 cm^-3 at 500 K: {numeric_shifts[2]:.4f} V")
print(f"shift per nm of oxide: {shift/(thickness*1e9)*1e3:.1f} mV/nm")
print(f"zero bias, surface potential: {psi_zero[n_ox]:.3f} V")
print(f"zero bias, image charge on gate: {100*gate_share:.1f} %")
print(f"zero bias, image charge in semiconductor: {100*semi_share:.1f} %")
print(f"zero bias, surface electrons: {surface_electrons*1e-6:.2e} cm^-3")
print(f"band density of states, 300 K: {band_density(300)*1e-6:.2e} cm^-3")
print(f"Debye length: {debye*1e9:.1f} nm")
print(f"flatband capacitance, formula: {c_fb*1e5:.2f} nF/cm^2")
print(f"flatband capacitance, Poisson: {c_fb_numeric*1e5:.2f} nF/cm^2")
print(f"shift, sheet in mid-oxide: {shift_middle:.3f} V")
print(f"shift, charge spread over last 5 nm: {shift_spread:.3f} V")
for eps_try in (3.8, 4.0):
    print(f"shift if oxide permittivity is {eps_try:.1f}: "
          f"{shift*eps_r_oxide/eps_try:.3f} V")
print(f"trap density in stretch case: {trap_density*1e-4:.1e} cm^-2 eV^-1")
print(f"band bending in stretch case: {bend:.1f} V")
print(f"shift at that bending with traps: {shift_bend:.3f} V")
print(f"extra shift due to traps: {shift_bend-shift:.3f} V")
print(f"oxide field / rough 10 MV/cm breakdown: {100*field_ox/1e9:.1f} %")
print(f"tunnel barrier (rough): {barrier/q:.1f} eV")
print(f"tunnelling mass (rough): {mass_ox/m_e:.2f} electron masses")
print(f"log10 of WKB transmission: {log_transmission:.0f}")
print(f"mean charges in 50 nm x 50 nm patch: {patch_count:.0f}")
print(f"relative spread of that count: {100*count_spread:.0f} %")
print(f"trap depth: {trap_depth/q:.1f} eV")
print(f"trap capture area (rough): {capture_area*1e4:.0e} cm^2")
print(f"trap emission time, 300 K: {emission_time(300):.1e} s")
print(f"trap emission time, 500 K: {emission_time(500):.1e} s")
print("success")
```

Output:

```
interface charge density: 1.0e+12 cm^-2
oxide thickness: 50 nm
relative permittivity of oxide: 3.9
relative permittivity of semiconductor (rough): 9.7
donor density: 1.0e+16 cm^-3
temperature: 300 K
elementary charge: 1.6022e-19 C
vacuum permittivity: 8.8542e-12 F/m
charge per area: 1.6022e-03 C/m^2
oxide permittivity: 3.4531e-11 F/m
oxide capacitance: 6.9063e-04 F/m^2
oxide capacitance, converted: 69.06 nF/cm^2
oxide field at flatband: 0.464 MV/cm
flatband shift, formula: -2.3199 V
flatband shift, Poisson: -2.3199 V
same, doping 1e17 cm^-3: -2.3199 V
same, doping 1e16 cm^-3 at 500 K: -2.3199 V
shift per nm of oxide: -46.4 mV/nm
zero bias, surface potential: 0.149 V
zero bias, image charge on gate: 6.4 %
zero bias, image charge in semiconductor: 93.6 %
zero bias, surface electrons: 3.22e+18 cm^-3
band density of states, 300 K: 1.90e+19 cm^-3
Debye length: 37.2 nm
flatband capacitance, formula: 53.15 nF/cm^2
flatband capacitance, Poisson: 53.15 nF/cm^2
shift, sheet in mid-oxide: -1.160 V
shift, charge spread over last 5 nm: -2.204 V
shift if oxide permittivity is 3.8: -2.381 V
shift if oxide permittivity is 4.0: -2.262 V
trap density in stretch case: 5.0e+11 cm^-2 eV^-1
band bending in stretch case: -0.5 V
shift at that bending with traps: -2.900 V
extra shift due to traps: -0.580 V
oxide field / rough 10 MV/cm breakdown: 4.6 %
tunnel barrier (rough): 3.2 eV
tunnelling mass (rough): 0.42 electron masses
log10 of WKB transmission: -203
mean charges in 50 nm x 50 nm patch: 25
relative spread of that count: 20 %
trap depth: 1.0 eV
trap capture area (rough): 1e-15 cm^2
trap emission time, 300 K: 1.8e+05 s
trap emission time, 500 K: 1.2e-02 s
success
```
